## Appendix: Encounter pairs and the addition of diffusion and activation resistances

### 1. Scheme, premises and conventions

A mobile species A and a species B are dissolved in a medium at low concentration. They form an encounter pair, which either separates or reacts:

$$
\mathrm{A}+\mathrm{B}\;\underset{k_{-d}}{\overset{k_d}{\rightleftharpoons}}\;\{\mathrm{AB}\}\;\overset{k_a}{\longrightarrow}\;\mathrm{P}.
$$

The medium may be a liquid or a crystal. In the illustration of Section 7, A is a self-interstitial, B is a vacancy, and P is a restored lattice site in a model semiconductor crystal.

The symbols $a$, $b$ and $C$ denote the number concentrations of free A, free B and pairs. Thus $k_d$ has the unit cm³ s⁻¹, while $k_{-d}$ and $k_a$ have the unit s⁻¹. The premises are:

1. Each step obeys the law of mass action, with a positive rate constant that depends on temperature alone.
2. The formation of P is irreversible.
3. B is in such excess that $b$ is treated as constant.

The rate of product formation is $v=k_aC$, and the observed rate constant is defined by $v=k_{\rm obs}\,ab$. Two abbreviations are used:

$$
s=k_{-d}+k_a,\qquad \kappa=k_d b .
$$

Here $s$ is the total rate at which a pair disappears, and $\kappa$ is the rate at which a free A enters a pair.

### 2. The steady state and its justification

The premises give two linear rate equations:

$$
\frac{da}{dt}=-\kappa a+k_{-d}C,\qquad \frac{dC}{dt}=\kappa a-sC .
$$

Solutions proportional to $e^{-\lambda t}$ exist if $\lambda$ is a root of

$$
p(\lambda)=(\kappa-\lambda)(s-\lambda)-\kappa k_{-d}=\lambda^2-(\kappa+s)\lambda+\kappa k_a .
$$

The first form gives $p(\kappa)=p(s)=-\kappa k_{-d}<0$, and the second gives $p(0)=\kappa k_a>0$. There are therefore two real positive roots, and both $\kappa$ and $s$ lie between them:

$$
0<\lambda_-<\min(\kappa,s),\qquad \lambda_+>\max(\kappa,s).
$$

The second rate equation fixes the composition of each mode as $C=\kappa a/(s-\lambda)$. In the slow mode, $a$ and $C$ have the same sign. In the fast mode they have opposite signs, so a nonzero initial state with $a\ge 0$ and $C\ge 0$ must contain the slow mode.

Now let $\delta=\kappa/s<1$. The fast mode decays relative to the slow one at the rate $\lambda_+-\lambda_->s-\kappa>0$. Once it has decayed, the slow mode gives

$$
C=\frac{\kappa a}{s}\,\frac{1}{1-\lambda_-/s},\qquad 0<\frac{\lambda_-}{s}<\delta .
$$

Hence $C$ exceeds $\kappa a/s$ by a factor smaller than $1/(1-\delta)$. In the limit $\delta\to0$ this becomes the steady-state value, which also follows from setting $dC/dt=0$:

$$
C=\frac{k_d\,ab}{k_{-d}+k_a}.
$$

The decay rate of A can be bounded as well. The equation $p(\lambda_-)=0$ is equivalent to

$$
\lambda_-=\frac{\kappa k_a}{s+\kappa-\lambda_-}.
$$

Since $0<\lambda_-<\kappa$, the denominator lies between $s$ and $s+\kappa$. Therefore

$$
\frac{1}{1+\delta}\,\frac{\kappa k_a}{s}<\lambda_-<\frac{\kappa k_a}{s}.
$$

The condition for the steady state is thus $\delta\ll1$: a free A enters pairs slowly compared with the rate at which a pair disappears.

### 3. The observed rate constant

Inserting the steady-state value of $C$ in $v=k_aC$ and dividing by $ab$ gives

$$
k_{\rm obs}=\frac{k_dk_a}{k_{-d}+k_a}.
$$

The reciprocal is

$$
\frac1{k_{\rm obs}}=\frac{k_{-d}+k_a}{k_dk_a}=\frac1{k_d}+\frac{k_{-d}}{k_dk_a}.
$$

With the pair equilibrium constant $K=k_d/k_{-d}$ and the activation rate constant $k_{\rm act}=Kk_a$, this becomes

$$
\boxed{\;\frac1{k_{\rm obs}}=\frac1{k_d}+\frac1{k_{\rm act}},\qquad k_{\rm act}=\frac{k_d}{k_{-d}}\,k_a\;}
$$

The ratio

$$
x=\frac{k_{\rm obs}}{k_d}=\frac{k_a}{k_{-d}+k_a}
$$

is the probability that a pair reacts before it separates. To see this, note that a pair formed at time zero survives to time $t$ with probability $e^{-st}$. The probability that it eventually reacts is then $\int_0^\infty k_a e^{-st}\,dt=k_a/s$.

Two limits follow. If $k_a/k_{-d}\to\infty$, then $x\to1$ and $k_{\rm obs}\to k_d$. If $k_a/k_{-d}\to0$ at fixed $K$, then $k_{\rm obs}/k_{\rm act}=1-x\to1$.

### 4. Why the reciprocals are resistances

Let $a_s$ be the concentration of free A that would be in equilibrium with the pairs present, so that $C=Kb\,a_s$. In the steady state the net rate of pair formation equals the rate of reaction. Using $k_{-d}K=k_d$, one obtains

$$
v=k_d ab-k_{-d}C=k_d b\,(a-a_s),\qquad v=k_aC=k_{\rm act}b\,a_s .
$$

The flow per unit concentration of B is $j=v/b$. The two expressions for $v$ then read

$$
a-a_s=\frac{j}{k_d},\qquad a_s=\frac{j}{k_{\rm act}} .
$$

The same flow passes through both stages, and the two concentration drops add to $a$. Their sum is $a=j\,(1/k_d+1/k_{\rm act})$, which is the boxed law again, because $j=k_{\rm obs}a$. The quantities $1/k_d$ and $1/k_{\rm act}$ are resistances in series. Diffusion takes the fraction $x=k_{\rm obs}/k_d$ of the total drop, and activation takes the fraction $1-x=k_{\rm obs}/k_{\rm act}$.

### 5. The apparent activation energy

Let $\beta=1/(k_{\rm B}T)$. The activation energy per particle belonging to any rate constant $k_i$ is defined as

$$
E_i=-\frac{d\ln k_i}{d\beta}.
$$

The energies $E_d$, $E_{-d}$, $E_r$, $E_{\rm act}$ and $E_{\rm app}$ belong to $k_d$, $k_{-d}$, $k_a$, $k_{\rm act}$ and $k_{\rm obs}$, respectively. From $\ln k_{\rm act}=\ln k_d-\ln k_{-d}+\ln k_a$ it follows that

$$
E_{\rm act}=E_d-E_{-d}+E_r .
$$

Since $dk_i/d\beta=-E_ik_i$, each reciprocal obeys

$$
\frac{d}{d\beta}\frac1{k_i}=-\frac1{k_i^2}\frac{dk_i}{d\beta}=\frac{E_i}{k_i}.
$$

Differentiating the boxed law term by term therefore gives

$$
\frac{E_{\rm app}}{k_{\rm obs}}=\frac{E_d}{k_d}+\frac{E_{\rm act}}{k_{\rm act}} .
$$

Multiplication by $k_{\rm obs}$ turns the coefficients into the two resistance fractions:

$$
\boxed{\;E_{\rm app}=x\,E_d+(1-x)\,E_{\rm act},\qquad x=\frac{k_{\rm obs}}{k_d}\;}
$$

The apparent activation energy is the average of the two energies, weighted by the shares of the total resistance.

The weights themselves depend on temperature. From $x/(1-x)=k_{\rm act}/k_d$,

$$
\frac{d}{d\beta}\ln\frac{x}{1-x}=E_d-E_{\rm act},
\qquad\text{so}\qquad
\frac{dx}{d\beta}=x(1-x)(E_d-E_{\rm act}).
$$

If $E_d$ and $E_{\rm act}$ do not depend on temperature, then

$$
\frac{dE_{\rm app}}{d\beta}=(E_d-E_{\rm act})\frac{dx}{d\beta}=x(1-x)(E_d-E_{\rm act})^2\ge0 .
$$

Because $d^2\ln k_{\rm obs}/d\beta^2=-dE_{\rm app}/d\beta$, the plot of $\ln k_{\rm obs}$ against $\beta$ is concave if the two energies differ, and straight if they are equal.

### 6. Rate constants for a mobile interstitial and a fixed vacancy

The results above hold for any $k_d$, $k_{-d}$ and $k_a$ that satisfy the premises. For the illustration, these constants are obtained from a model with the following further premises:

- The vacancies are immobile and so dilute that the flow towards each one can be treated separately.
- The interstitials diffuse isotropically with coefficient $D$ and do not interact with a vacancy at distances $r>R$.
- The flow is stationary, and an encounter begins at $r=R$.

**Encounter.** According to Section 3, $k_d$ is the value of $k_{\rm obs}$ when every encounter leads to reaction. This corresponds to an absorbing sphere, $c(R)=0$, where $c(r)$ is the concentration of interstitials around a vacancy and $c(\infty)=a$. By Fick's law, the stationary inward flow $J=4\pi r^2D\,dc/dr$ is the same at every $r$. Integration gives

$$
a=\int_R^\infty\frac{J}{4\pi Dr^2}\,dr=\frac{J}{4\pi DR},
\qquad\text{so}\qquad k_d=\frac Ja=4\pi RD .
$$

**Separation.** Let the crystal have $N_s$ interstitial sites per unit volume, and let $Z$ sites around a vacancy count as pair positions. All these sites have the same energy. At equilibrium without reaction, and to first order in $a/N_s$, each site is occupied with probability $a/N_s$. Hence $C=bZa/N_s$, and

$$
K=\frac{Z}{N_s},\qquad k_{-d}=\frac{k_d}{K}=\frac{4\pi RD\,N_s}{Z}.
$$

**Temperature dependence.** Let $D=D_0e^{-\beta E_m}$ and $k_a=\nu e^{-\beta E_r}$, with $D_0$, $\nu$, $E_m$, $E_r$, $R$, $Z$ and $N_s$ independent of temperature. Then $E_d=E_{-d}=E_m$, and consequently $E_{\rm act}=E_r$.

The two resistances are equal when $4\pi RD_0e^{-\beta E_m}=(Z\nu/N_s)e^{-\beta E_r}$. Taking logarithms gives the crossover temperature

$$
T^*=\frac{E_r-E_m}{k_{\rm B}\ln\!\left[\dfrac{Z\nu}{4\pi RD_0N_s}\right]},
$$

provided that the right-hand side is positive. At $T^*$, $x=1/2$ and $E_{\rm app}=(E_m+E_r)/2$.

### 7. Numerical illustration: interstitial–vacancy recombination

Consider a model semiconductor crystal at 1000 K with a vacancy concentration of 10¹⁷ cm⁻³ and interstitials in much smaller concentration. The parameters of the model are assumed:

| Assumed parameter | Value |
|---|---|
| Diffusion prefactor $D_0$ | 0.001 cm² s⁻¹ |
| Migration energy $E_m$ | 0.4 eV |
| Reaction barrier $E_r$ | 0.6 eV |
| Attempt frequency $\nu$ | 10¹³ s⁻¹ |
| Encounter radius $R$ | 0.5 nm |
| Pair positions $Z$ | 20 |
| Site density $N_s$ | 5 × 10²² cm⁻³ |

The diffusion coefficient is $D=$ 9.64 × 10⁻⁶ cm² s⁻¹. The formulas of Section 6 then give

- $k_d=$ 6.06 × 10⁻¹² cm³ s⁻¹,
- $k_{-d}=$ 1.51 × 10¹⁰ s⁻¹,
- $k_a=$ 9.47 × 10⁹ s⁻¹,
- $k_{\rm act}=Kk_a=$ 3.79 × 10⁻¹² cm³ s⁻¹.

The diffusion resistance is $1/k_d=$ 1.65 × 10¹¹ s cm⁻³, and the activation resistance is $1/k_{\rm act}=$ 2.64 × 10¹¹ s cm⁻³. Their sum is 4.29 × 10¹¹ s cm⁻³, so that

$k_{\rm obs}=$ 2.33 × 10⁻¹² cm³ s⁻¹.

The steady-state condition is met, since $\delta=k_db/(k_{-d}+k_a)=$ 2.46 × 10⁻⁵.

The diffusion share of the resistance is $x=$ 0.385. This is also the probability that an encounter ends in recombination. Activation is the larger resistance at this temperature, and the apparent activation energy

$E_{\rm app}=xE_m+(1-x)E_r=$ 0.523 eV

lies closer to $E_r$ than to $E_m$. The crossover temperature of the model is $T^*=$ 1250 K. Because $E_r>E_m$, the ratio $k_{\rm act}/k_d$ grows with temperature, and above $T^*$ diffusion becomes the larger resistance.